**Student:** The hot spot in the drain is said to sit one energy relaxation length $\lambda$ downstream of the field. That derivation leaves out heat conduction by the electrons. Where exactly does it drop out?

**Lecturer:** In the energy flux. Let $x$ run along the electron drift, and let $E$ and $J=qnv$ be the magnitudes of field and current density. Take constant drift velocity $v$, hence constant density $n$, a constant relaxation time $\tau_E$ and a uniform lattice temperature $T_L$. Count $\tfrac32 kT_e$ of thermal energy per electron and leave out the kinetic energy of the drift. The steady balance is then

$$\frac{d}{dx}\left[\frac52 nkvT_e-\kappa\frac{dT_e}{dx}\right]=JE-H,\qquad H=\frac32\,\frac{nk(T_e-T_L)}{\tau_E}.$$

$H$ is the power per volume handed to the lattice. The assumption is $\kappa=0$. It leaves a first-order equation, with the solution

$$T_e-T_L=\frac{2q}{5k}\int_{-\infty}^{x}E(x')\,e^{-(x-x')/\lambda}\,dx',\qquad \lambda=\frac53 v\tau_E.$$

So $H$ is $JE$ convolved with $e^{-s/\lambda}/\lambda$ for $s>0$. The mean of that exponential is $\lambda$, and this is the shift of the centroid.

**Student:** Then put $\kappa$ back. Hot electrons conduct heat upstream too, so shouldn't the shift shrink?

**Lecturer:** Let's calculate it. Write $\kappa=\tfrac52 nkD$, which defines a thermal diffusivity $D$, and take $D$ constant for now. With $\ell=D/v$, the balance becomes

$$H+\lambda H'-\lambda\ell H''=JE.$$

Let the field vanish far away on both sides, with $T_e\to T_L$ there fast enough that boundary terms vanish. Integrating the equation shows that $H$ and $JE$ have the same total. Now multiply by $x$ and integrate by parts. The conduction term gives zero, and

$$\langle x\rangle_H=\langle x\rangle_E+\lambda.$$

The averages are weighted with $H$ and with $E$. The centroid doesn't move.

**Student:** But some heat must be released upstream. What compensates for it?

**Lecturer:** A longer tail downstream. Take a very narrow field region at $x=0$. Away from it, $H$ falls as $e^{-x/a}$ downstream and as $e^{x/b}$ upstream, with

$$a=\frac{\sqrt{\lambda^2+4\lambda\ell}+\lambda}{2},\qquad b=\frac{\sqrt{\lambda^2+4\lambda\ell}-\lambda}{2}.$$

$H$ is continuous at $x=0$, so the upstream share of the heat is $b/(a+b)$. The mean position is $(a^2-b^2)/(a+b)=a-b=\lambda$. To first order in $\ell/\lambda$, $b=\ell$ and $a=\lambda+\ell$: both tails grow by the same length.

**Student:** You made $D$ constant. What if $\kappa$ rises with electron temperature?

**Lecturer:** The centroid survives that as well. For any $\kappa(T_e)$,

$$\int x\,\frac{d}{dx}\left(\kappa\frac{dT_e}{dx}\right)dx=-\int\kappa\,\frac{dT_e}{dx}\,dx=-\int_{T_L}^{T_L}\kappa\,dT_e=0,$$

because the electrons start and end at $T_L$.

**Student:** So the first correction to the hot spot is zero?

**Lecturer:** To its centroid, yes. The first correction that remains is to its width. Return to constant $D$, multiply the equation by $x^2$ and integrate. After subtracting the squared mean, the variances obey

$$\sigma_H^2=\sigma_E^2+\lambda^2+2\lambda\ell.$$

The last term is the conduction correction.

**Student:** It could still be tiny in a transistor. Give me numbers.

**Lecturer:** Take a model of a silicon n-MOSFET drain with assumed values $v=$ 10⁷ cm/s, $\tau_E=$ 0.3 ps and $D=$ 10 cm²/s. Let the field rise as $e^{x/l}$ up to the drain edge at $x=0$ and vanish beyond it, with an assumed $l=$ 20 nm. The electron gas continues into the drain with the same $n$ and $v$.

The field then has its centroid at $-l$ and variance $l^2$. The lengths follow:

| Quantity | Value |
|---|---|
| $\lambda$ | 50.0 nm |
| $\ell$ | 10.0 nm |
| heating centroid, $\lambda-l$ | 30.0 nm past the drain edge |
| rms width without conduction | 53.9 nm |
| rms width with conduction | 62.4 nm |

Conduction widens the heated region by 16.0 percent and leaves its centroid where it was.

**Student:** And the heat that goes upstream?

**Lecturer:** For the narrow source, the first-order share is $\ell/\lambda$, or 20.0 percent. The full expression $b/(a+b)$ gives 12.7 percent, so here the first-order term overstates it.

**Student:** So I may keep $\lambda$ for where the heat lands on average, but not the one-sided exponential for how it is spread.

**Lecturer:** Yes, under the premises we used. In this model the spread needs the term $2\lambda\ell$; the mean shift does not.